# Effect of a Tunnelling Mass Error on Transmission and SiC Contact Conductance: test program

```python
"""Effect of a ten percent mass overestimate on tunnelling with exponent 12.

Result under test: T(m)/T(1.1 m) = exp(S*(sqrt(1.1)-1)), about 1.8 for S = 12,
where T = exp(-S), S = 2*integral(kappa dx), kappa = sqrt(2 m (V-E))/hbar.
Here m is the true tunnelling mass, V the barrier and E the electron energy.
Internal units: eV, nm, electron masses; donor density in nm^-3.
The example is a heavily doped n-type 4H-SiC contact with rough parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

HBAR2 = const.hbar**2 / const.m_e / const.e * 1e18   # hbar^2/m_e, eV nm^2
COULOMB = const.e / const.epsilon_0 * 1e9            # e^2/eps0, eV nm
K_B = const.k / const.e                              # eV/K

target = 12.0
mass_error = 0.10
barrier = 1.0          # eV, from Fermi level to interface band edge
mass = 0.33            # true tunnelling mass
mass_other_face = 0.40 # one illustrative value; valleys there can differ
permittivity = 9.7
gap = 3.3              # eV
dos_mass = 0.40        # density-of-states mass of one valley
valleys = 3
metal_depth = 8.0      # eV, model metal band bottom below Fermi level
wrong_mass = mass * (1 + mass_error)


def wkb_exponent(height, dx, m):
    """Twice the integral of kappa; height is V-E on midpoints."""
    kappa = np.sqrt(2 * m * np.maximum(height, 0) / HBAR2)
    return 2 * dx * kappa.sum(axis=-1)


def transmission(height, dx, m, left_depth, left_mass, right_depth, right_mass):
    """Wave-equation transmission, continuous psi and psi'/m."""
    k_left = np.sqrt(2 * left_mass * left_depth / HBAR2)
    k_right = np.sqrt(2 * right_mass * right_depth / HBAR2)
    psi, flux = 1.0 + 0j, 1j * k_right / right_mass
    kappas = np.sqrt(2 * m * height.astype(complex) / HBAR2)
    for kap in kappas[::-1]:
        c, s = np.cosh(kap * dx), np.sinh(kap * dx)
        psi, flux = (psi * c - m / kap * flux * s,
                     flux * c - kap / m * psi * s)
    incident = 0.5 * (psi + flux * left_mass / (1j * k_left))
    return (k_right / right_mass) / (k_left / left_mass) / abs(incident)**2


def fermi_energy(donors):
    """Zero-temperature Fermi energy above the neutral band edge."""
    return HBAR2 / (2 * dos_mass) * (3 * np.pi**2 * donors / valleys)**(2 / 3)


def depletion_width(donors, bending):
    return np.sqrt(2 * permittivity * bending / (COULOMB * donors))


def contact(donors, degenerate, image, points=20000):
    """Band edge minus Fermi level on midpoints, and the grid spacing."""
    xi = fermi_energy(donors) if degenerate else 0.0
    width = depletion_width(donors, barrier + xi)
    dx = width / points
    x = (np.arange(points) + 0.5) * dx
    edge = (barrier + xi) * (1 - x / width)**2 - xi
    if image:
        edge = edge - COULOMB / (16 * np.pi * permittivity * x)
    return np.maximum(edge, -metal_depth), dx


# Main estimate, tested by wave matching at a rectangular barrier.
factor = np.exp(target * (np.sqrt(1 + mass_error) - 1))
first_order = np.exp(target * mass_error / 2)
second_order = np.exp(target * (mass_error / 2 - mass_error**2 / 8))
rect_width = target / (2 * np.sqrt(2 * mass * barrier / HBAR2))


def rectangular(m):
    return transmission(np.array([barrier]), rect_width, m, 0.5, m, 0.5, m)


rect_factor = rectangular(mass) / rectangular(wrong_mass)
assert abs(rect_factor / factor - 1) < 1e-4
step = 1e-3
slope = -(np.log(rectangular(mass * np.exp(step)))
          - np.log(rectangular(mass * np.exp(-step)))) / (2 * step)
assert abs(slope - target / 2) < 1e-3
assert abs(second_order / rect_factor - 1) < 2e-3

# Simplest depletion barrier: choose doping so that barrier/E00 = 12.
e00 = barrier / target
donors = 4 * e00**2 * mass * permittivity / (HBAR2 * COULOMB)
width = depletion_width(donors, barrier)
edge, dx = contact(donors, False, False)
simple_exponent = wkb_exponent(edge, dx, mass)
assert abs(simple_exponent - barrier / e00) < 1e-4
# Poisson equation: integrate the donor charge twice across the layer.
xs = (np.arange(2000) + 0.5) * width / 2000
field_profile = COULOMB * donors / permittivity * (width - xs)
assert abs(field_profile.sum() * width / 2000 - barrier) < 1e-6
surface_field = 2 * barrier / width * 10             # V/nm to MV/cm
assert barrier + fermi_energy(donors) < gap          # too little for pairs


def both_masses(height, spacing):
    s_true = wkb_exponent(height, spacing, mass)
    s_wrong = wkb_exponent(height, spacing, wrong_mass)
    return s_true, np.exp(s_wrong - s_true)


effects = {}
effects["Fermi energy"] = both_masses(*contact(donors, True, False))
effects["image force"] = both_masses(*contact(donors, False, True))
effects["both of these"] = both_masses(*contact(donors, True, True))
effects["two-band gap"] = both_masses(edge * (1 - edge / gap), dx)
s_face = wkb_exponent(edge, dx, mass_other_face)
s_face_wrong = wkb_exponent(edge, dx, mass_other_face * (1 + mass_error))
effects["other face"] = (s_face, np.exp(s_face_wrong - s_face))

# Doping that restores exponent 12 with Fermi energy and image force.


def mismatch(n):
    return wkb_exponent(*contact(n, True, True), mass) - target


donors_full = brentq(mismatch, 0.005, 0.2, xtol=1e-9)
xi_full = fermi_energy(donors_full)
width_full = depletion_width(donors_full, barrier + xi_full)
assert abs(mismatch(donors_full)) < 1e-3


def wave_ratio(points):
    height, spacing = contact(donors_full, True, True, points)
    t = [transmission(height, spacing, m, metal_depth, 1.0, xi_full, m)
         for m in (mass, wrong_mass)]
    return t[0], t[0] / t[1]


_, coarse_ratio = wave_ratio(3000)
wave_t, contact_ratio = wave_ratio(6000)
assert abs(np.log(contact_ratio / coarse_ratio)) < 2e-3
# The mass-dependent prefactor may shift the factor by a few percent.
assert abs(np.log(contact_ratio / factor)) < 0.1

# Zero-bias conductance is proportional to integral T(E) f(E) dE when the
# transverse mass is held fixed. Here T is the WKB form 1/(1 + exp(S)), and
# the Fermi energy keeps its zero-temperature value.
edge_full, dx_full = contact(donors_full, True, True, 1500)
energies = np.linspace(-xi_full, barrier + 0.5, 1500)
heights = edge_full[None, :] - energies[:, None]
t_true = expit(-wkb_exponent(heights, dx_full, mass))
t_wrong = expit(-wkb_exponent(heights, dx_full, wrong_mass))
conductance_ratio = {}
for temperature in (30, 300, 500):
    occupation = expit(-energies / (K_B * temperature))
    weights = np.ones_like(energies)
    weights[[0, -1]] = 0.5
    conductance_ratio[temperature] = (
        (weights * t_true * occupation).sum()
        / (weights * t_wrong * occupation).sum())
assert conductance_ratio[500] < conductance_ratio[300] < conductance_ratio[30]

# Related readings and the inverse question.
factor_if_wrong_is_12 = np.exp(target * (1 - 1 / np.sqrt(1 + mass_error)))
factor_if_half = np.exp(2 * target * (np.sqrt(1 + mass_error) - 1))
under_factor = np.exp(target * (1 - np.sqrt(1 - mass_error)))
needed = (1 + np.log(1.1) / target)**2 - 1
assert abs(rectangular(mass) / rectangular(mass * (1 + needed)) - 1.1) < 1e-4

print(f"true exponent S: {target:.1f}")
print(f"exponent with 1.1 m: {target * np.sqrt(1 + mass_error):.4f}")
print(f"exponent increase: {target * (np.sqrt(1 + mass_error) - 1):.4f}")
print(f"T with true mass, exp(-S): {np.exp(-target):.3e}")
print(f"T with 1.1 m: {np.exp(-target * np.sqrt(1 + mass_error)):.3e}")
print(f"factor too small: {factor:.4f}")
print(f"predicted/true transmission: {1 / factor:.4f}")
print(f"first-order factor: {first_order:.4f}")
print(f"second-order factor: {second_order:.4f}")
print(f"rectangular barrier, wave matching factor: {rect_factor:.4f}")
print(f"-dlnT/dlnm from wave matching: {slope:.4f}")
print(f"factor if 12 belongs to 1.1 m: {factor_if_wrong_is_12:.4f}")
print(f"factor if integral kappa dx = 12: {factor_if_half:.4f}")
print(f"factor too large for 0.9 m: {under_factor:.4f}")
print(f"mass excess giving factor 1.1: {100 * needed:.2f} percent")
print(f"SiC barrier: {barrier:.2f} eV; gap: {gap:.2f} eV")
print(f"true and wrong mass: {mass:.3f}, {wrong_mass:.3f} m_e")
print(f"relative permittivity: {permittivity:.1f}")
print(f"DOS mass per valley: {dos_mass:.2f} m_e; valleys: {valleys}")
print(f"E00: {e00:.4f} eV")
print(f"simple barrier doping: {donors * 1e21:.3e} cm^-3")
print(f"simple barrier width: {width:.3f} nm = {10 * width:.2f} angstrom")
print(f"simple barrier exponent by quadrature: {simple_exponent:.4f}")
print(f"surface field: {surface_field:.2f} MV/cm")
print(f"Fermi energy at this doping: {fermi_energy(donors):.4f} eV")
print(f"mean donor spacing: {donors**(-1 / 3):.2f} nm")
print(f"mass on other face: {mass_other_face:.2f} m_e")
for name, (s_value, f_value) in effects.items():
    print(f"with {name}: S = {s_value:.2f}, factor = {f_value:.3f}")
print(f"doping restoring S = 12: {donors_full * 1e21:.3e} cm^-3")
print(f"its depletion width: {width_full:.3f} nm")
print(f"its Fermi energy: {xi_full:.4f} eV")
print(f"model metal band depth: {metal_depth:.1f} eV, mass 1 m_e")
print(f"its wave-equation transmission: {wave_t:.3e}")
print(f"its wave-equation factor: {contact_ratio:.4f}")
for temperature, ratio in conductance_ratio.items():
    print(f"WKB conductance factor at {temperature} K: {ratio:.3f}")
print(f"kT at 300 K: {K_B * 300:.4f} eV")
print("success")
```

Printed output:

```
true exponent S: 12.0
exponent with 1.1 m: 12.5857
exponent increase: 0.5857
T with true mass, exp(-S): 6.144e-06
T with 1.1 m: 3.421e-06
factor too small: 1.7963
predicted/true transmission: 0.5567
first-order factor: 1.8221
second-order factor: 1.7950
rectangular barrier, wave matching factor: 1.7963
-dlnT/dlnm from wave matching: 5.9999
factor if 12 belongs to 1.1 m: 1.7480
factor if integral kappa dx = 12: 3.2265
factor too large for 0.9 m: 1.8511
mass excess giving factor 1.1: 1.59 percent
SiC barrier: 1.00 eV; gap: 3.30 eV
true and wrong mass: 0.330, 0.363 m_e
relative permittivity: 9.7
DOS mass per valley: 0.40 m_e; valleys: 3
E00: 0.0833 eV
simple barrier doping: 6.449e+19 cm^-3
simple barrier width: 4.077 nm = 40.77 angstrom
simple barrier exponent by quadrature: 12.0000
surface field: 4.91 MV/cm
Fermi energy at this doping: 0.0705 eV
mean donor spacing: 2.49 nm
mass on other face: 0.40 m_e
with Fermi energy: S = 10.69, factor = 1.685
with image force: S = 10.83, factor = 1.697
with both of these: S = 9.70, factor = 1.605
with two-band gap: S = 11.04, factor = 1.714
with other face: S = 13.21, factor = 1.906
doping restoring S = 12: 4.510e+19 cm^-3
its depletion width: 5.009 nm
its Fermi energy: 0.0555 eV
model metal band depth: 8.0 eV, mass 1 m_e
its wave-equation transmission: 1.227e-05
its wave-equation factor: 1.8969
WKB conductance factor at 30 K: 1.850
WKB conductance factor at 300 K: 1.679
WKB conductance factor at 500 K: 1.454
kT at 300 K: 0.0259 eV
success
```
